# Stable defect charge states from the lower envelope of formation-energy lines

## What the symmetries fix

Two changes of reference cannot alter which charge states of a defect are stable. Changing an atomic chemical potential adds the same constant $c$ to the formation energy of every charge state, because all of them contain the same atoms. Moving the zero of the electron energy adds $qd$ to the energy of charge $q$ and merely relabels the Fermi level. The set of stable charges can therefore depend on the energies only up to an added function $c+qd$. A straight line in $q$ carries no information about stability, and what remains is curvature in $q$.

To make this precise, let $q$ be the charge in units of the elementary charge and let $E_F$ be the Fermi level measured from the valence-band maximum $E_V$. The formation energy is

$$E_q(E_F)=e_q+qE_F ,$$

$$e_q=E_{\rm tot}(q)-E_{\rm host}-\sum_i n_i\mu_i+qE_V+E_{\rm corr}(q).$$

Here $n_i$ atoms of species $i$ are added (negative if removed), $\mu_i$ is their chemical potential, and $E_{\rm corr}$ corrects for the finite supercell. The slope is $+q$ because a defect of charge $+q$ has given $q$ electrons to the reservoir at $E_F$.

The same symmetries fix the transition level $\varepsilon(a/b)$, the Fermi level at which charges $a>b$ have equal energy. Replace $e_q$ by $e_q+qd$. Since $e_q+qd+qE_F=e_q+q(E_F+d)$, every crossing moves by $-d$. Choose $d$ so that the two shifted energies are equal at $E_F=0$:

$$e_a+ad=e_b+bd\quad\Rightarrow\quad d=\frac{e_b-e_a}{a-b}.$$

The shifted crossing is then at zero, so the original one is at $d$:

$$\varepsilon(a/b)=\frac{e_b-e_a}{a-b}. \qquad (1)$$

For later use, the energy difference at any Fermi level is

$$E_b-E_a=(e_b-e_a)-(a-b)E_F=(a-b)\,[\varepsilon(a/b)-E_F]. \qquad (2)$$

The higher charge $a$ is lower in energy below the level, and the lower charge $b$ above it.

## When a charge state is stable

In equilibrium at low temperature the defect takes the charge of lowest energy, so its formation energy is $\min_q E_q(E_F)$, the lower envelope of the lines. At finite temperature the populations of all charges add, which rounds the envelope near its corners; this is treated further below. Call $q$ stable if it is strictly lowest over a finite range of $E_F$. By (2), it must lie above its levels with all higher charges and below its levels with all lower charges:

$$\max_{p>q}\varepsilon(p/q)<E_F<\min_{p<q}\varepsilon(q/p). \qquad (3)$$

The state is stable if and only if this interval is not empty. For the highest charge the left bound is absent, and for the lowest charge the right bound is absent, so both end states are on the full envelope.

Condition (3) has a geometric form. Strict stability at $E_F$ means $e_p>e_q-E_F(p-q)$ for all $p\ne q$. In the plane of points $(q,e_q)$, a straight line of slope $-E_F$ passes through the point $q$ and below all others. Such a point is a strict vertex of the lower convex hull. This is the curvature criterion that the symmetries demanded.

Now take three charges $a>q>b$ and write $q$ as a weighted mean of its neighbours,

$$q=\lambda a+(1-\lambda)b,\qquad \lambda=\frac{q-b}{a-b}.$$

In the difference between $E_q$ and the same weighted mean of $E_a$ and $E_b$, the terms in $E_F$ cancel. What is left is the constant

$$h_q=e_q-\frac{(q-b)e_a+(a-q)e_b}{a-b}. \qquad (4)$$

From (1), $e_q-e_a=(a-q)\varepsilon(a/q)$ and $e_q-e_b=-(q-b)\varepsilon(q/b)$. Splitting $e_q$ in (4) with the same weights gives

$$h_q=\frac{(q-b)(e_q-e_a)+(a-q)(e_q-e_b)}{a-b}$$

$$\phantom{h_q}=\frac{(q-b)(a-q)}{a-b}\,[\varepsilon(a/q)-\varepsilon(q/b)]. \qquad (5)$$

If $\varepsilon(q/b)\le\varepsilon(a/q)$, then $h_q\ge0$. The line $E_q$ is then nowhere below the weighted mean of $E_a$ and $E_b$, hence nowhere below the smaller of the two. State $q$ is hidden.

For unit steps, $a=q+1$ and $b=q-1$, the usual effective correlation energy is

$$U_q=\varepsilon(q/q{-}1)-\varepsilon(q{+}1/q)=e_{q+1}+e_{q-1}-2e_q, \qquad (6)$$

and (5) becomes $h_q=-U_q/2$. Negative $U$ means that two defects in state $q$ lower their total energy by turning into one $q+1$ and one $q-1$. At $U=0$ the three lines meet at one point. The middle state then has no interval of its own and is not counted as stable.

When $a$ and $b$ are consecutive states of the final envelope, $h_q$ is also the least height of the hidden line above the envelope. The envelope never exceeds the weighted mean, and it equals that mean at $\varepsilon(a/b)$. If this level lies outside the gap, the least height within the gap can be larger.

## Why one screening for negative U is not enough

Condition (6) compares a state with its immediate neighbours, and one of those neighbours may itself be hidden. Consider charges $+3,+2,+1,0$ with $e_q=0.0,\,2.0,\,4.6,\,5.4$ eV. The adjacent levels are 2.0, 2.6 and 0.8 eV, so

$$U_{+2}=2.6-2.0=0.6\ {\rm eV},\qquad U_{+1}=0.8-2.6=-1.8\ {\rm eV}.$$

Deleting the states with $U\le0$ once leaves $+3,+2,0$. Their levels are 2.0 eV for $(+3/+2)$ and $(5.4-2.0)/2=1.7$ eV for $(+2/0)$. The state $+2$ would have to begin at 2.0 eV and end at 1.7 eV, which is impossible. Removing it as well gives the single level $\varepsilon(+3/0)=5.4/3=1.8$ eV. State $+2$ is hidden although its local $U$ is positive.

## The scheme

Process the charges from highest to lowest, which is the order in which they appear as $E_F$ rises. Keep the provisional envelope on a stack. Before adding a charge, remove the top state as long as its interval has vanished.

```
ENVELOPE(list of (q, e)):
    for each q keep the lowest e
    S = empty stack of charges
    X = empty stack of levels
    for c in charges, descending:
        while S is not empty:
            x = (e[c] - e[top S]) / (top S - c)
            if X is not empty and x <= top X:
                pop S; pop X
            else:
                push x on X
                leave the while loop
        push c on S
    return S, X

CLIP(S, X, Eg):
    B = (-infinity, X..., +infinity)
    keep S[i] if max(B[i],0) < min(B[i+1],Eg)
    keep the levels with 0 < x < Eg
```

Indices start at the first entry, and $B$ has one more entry than $S$.

Correctness needs two facts. First, a removal is safe. Let $q$ be the top state, $a$ the one before it and $c$ the new charge. The test $\varepsilon(q/c)\le\varepsilon(a/q)$ is the hiding condition below (5), so deleting $q$ leaves the minimum over all processed lines unchanged. Lines added later can only lower that minimum, so $q$ never has to be restored.

Second, the states that remain are all stable. When the loop stops, the levels on the stack increase strictly: the older ones did so already, and the newest has just been compared with the last of them. Let the stack hold $q_1>q_2>\dots$ with levels $x_i=\varepsilon(q_i/q_{i+1})$, and choose $x_{i-1}<E_F<x_i$. By (2), each step from $q_i$ towards lower charge raises the energy, because $x_i,x_{i+1},\dots$ all exceed $E_F$. Each step towards higher charge also raises it, because $x_{i-1},x_{i-2},\dots$ are all below $E_F$. So $q_i$ is strictly lowest in its interval.

The second argument also shows that every unbroken run of hidden states contains at least one state with local $U\le0$. Otherwise the adjacent levels would increase strictly across the run and every member would have its own interval.

The scheme was compared with direct minimization between all pairwise crossings for 500 random sets of two to seven charges, in exact rational arithmetic. The sets included ties, missing charges and duplicate configurations. States and levels agreed in every case, both for the full envelope and in a window from $-3$ to 4. Within these sets, 62 hidden states had positive local $U$, defined for missing charges by the difference of adjacent levels.

## Cost

Each evaluation of a crossing ends either in a removal or in an accepted level. For $n\ge2$ distinct charges, each charge after the first brings one acceptance, which makes $n-1$. The first and last charges are never removed, so there are at most $n-2$ removals. The total is at most

$$(n-1)+(n-2)=2n-3 .$$

The four-state example uses 5 evaluations and reaches the bound. Sorting costs $O(n\log n)$, and storage is $O(n)$.

## Worked example

Take $e_q=0.0,\,3.9,\,7.0,\,12.3,\,17.4$ eV for charges $+2$ to $-2$, and a gap of 6.0 eV. These are round model values, not a first-principles result. The stack proceeds as follows.

1. $\varepsilon(+2/+1)=3.9-0.0=3.9$ eV is accepted.
2. $\varepsilon(+1/0)=7.0-3.9=3.1$ eV is below 3.9 eV, so $+1$ is removed. The new level is $\varepsilon(+2/0)=7.0/2=3.5$ eV.
3. $\varepsilon(0/-1)=12.3-7.0=5.3$ eV is accepted.
4. $\varepsilon(-1/-2)=17.4-12.3=5.1$ eV is below 5.3 eV, so $-1$ is removed. The new level is $\varepsilon(0/-2)=(17.4-7.0)/2=5.2$ eV.

**The stable charges are $+2$, $0$ and $-2$, with levels at 3.5 and 5.2 eV.** The envelope energy is 7.0 eV at both levels, since the neutral line between them is flat. At the valence-band edge it falls to $e_{+2}=0$. The Boltzmann factor is then one, and the picture of dilute, independent defects no longer holds there.

The values $U_{+1}=-0.8$ eV and $U_{-1}=-0.2$ eV give heights of 0.4 and 0.1 eV. The neutral state has $U_0=5.3-3.1=2.2$ eV and survives.

With the same lines but a window of only 4.0 eV, the visible charges are $+2$ and $0$. State $-2$ has not become hidden: its interval starts at 5.2 eV, outside the window. An implementation should report these two kinds of absence separately. A calculation that underestimates the gap can lose a state in this way, though it will in general change the energies $e_q$ too.

## Stability against errors

If each $e_q$ has an error of at most $\delta$, equation (1) gives a level error of at most $2\delta/(a-b)$ for a fixed pair of charges. If the errors expose a hidden state, the reported level belongs to another pair and can move further. With $\delta=0.2$ eV, raising $e_0$ and lowering $e_{-1}$ moves the upper edge of the neutral interval from 5.2 eV to $\varepsilon(0/-1)=4.9$ eV, a shift of 0.3 eV against 0.2 eV for $(0/-2)$. In (4) the two weights sum to one, so $h_q$ changes by at most $2\delta$. A hidden state is therefore sure to remain hidden if $h_q>2\delta$. For $-1$ this requires $\delta<0.05$ eV, and for $+1$ it requires $\delta<0.2$ eV. Rounding in floating-point arithmetic matters only near a tie, but errors of the electronic-structure method can be far larger. It is useful to return $h_q$ along with the list of states.

Errors quadratic in $q$ deserve particular care. A point charge repeated in a cubic cell of side $L$, with a uniform compensating background and dielectric constant $\epsilon_r$, has its energy lowered by $Aq^2$, where

$$A=\frac{\alpha e^2}{8\pi\epsilon_0\epsilon_rL},\qquad \alpha=2.8373 .$$

For $L=1$ nm and $\epsilon_r=20$, $A=0.102$ eV. This is the point-charge limit. A charge of finite extent gives less: a Gaussian with a standard deviation of 0.15 nm along each axis gives 0.092 eV in the same cell, and one of 0.20 nm gives 0.084 eV. The numbers that follow scale with $A$. Suppose the example energies are correct and this correction is left out, so that $e_q$ becomes $e_q-Aq^2$. Because $(q+1)^2+(q-1)^2-2q^2=2$, every $U$ falls by $2A$, and $U_{-1}$ becomes $-0.40$ eV. The level $(+2/0)$ rises by $4A/2$ to 3.70 eV, and $(0/-2)$ falls by the same amount to 5.00 eV. In this estimate, a truly stable state whose correct $U$ is below about 0.2 eV would be hidden falsely. A larger $U$ is no guarantee. The interval of a state between envelope neighbours $a$ and $b$ shrinks by $A(a-b)$, here $4A=0.41$ eV for the neutral state. With $e_{-1}=11.2$ and $e_{-2}=14.6$ eV instead, the neutral interval would run from 3.5 to 3.8 eV and would vanish without the correction, although $U_0=1.1$ eV. By contrast, a potential misalignment common to all charge states adds $qd$. It moves the levels but leaves the full envelope's list of states unchanged.

## Temperature

A hidden state still has a thermal population. Let the middle state of three unit-spaced charges have degeneracy $g$ and the outer two have degeneracy one. Let $r_\pm$ be the populations of $q\pm1$ divided by that of $q$. In their product $E_F$ cancels:

$$r_+r_-=\frac{1}{g^2}e^{-U_q/kT}=\frac{1}{g^2}e^{2h_q/kT}.$$

At fixed product the sum $r_++r_-$ is smallest when the two are equal. The largest fraction of defects in state $q$ is therefore

$$f_{\max}=\frac{1}{1+r_++r_-}=\frac{1}{1+(2/g)e^{h_q/kT}}, \qquad (7)$$

reached at $E_F=\varepsilon(q{+}1/q{-}1)$.

Give the odd charges of the example spin degeneracy $g=2$. At 400 K, $kT=0.0345$ eV and the fraction of $-1$ reaches 5%, while that of $+1$ reaches only $9\times10^{-6}$. At 1000 K, $kT=0.0862$ eV and the fractions reach 24% and 1%. A maximization over $E_F$ with all five states agrees with (7) to within $10^{-6}$ in the fraction.

To find the most populated state, run the same scheme on free energies. If a charge has several configurations $j$, their populations add, so the input must be $-kT\ln\sum_j e^{-F_j/kT}$ and not the lowest $F_j$. With spin alone at 1000 K, a second configuration of $-1$ lying 5 meV higher would make $-1$ the most populated charge at 5.2 eV, at 38% against 31% for each neighbour, while the lowest configuration alone leaves it hidden. Below, each charge has one configuration. Spin lowers an odd state by $kT\ln2$. Vibrations contribute $kT\ln[2\sinh(\hbar\omega/2kT)]$ per mode. As a trial, let twelve modes of 40 meV be 5% softer in the odd states, with $e_q$ held fixed. This lowers the odd states by another 0.023 eV at 400 K and 0.054 eV at 1000 K. For $-1$ the total lowering is

$$0.0345\ln2+0.023\approx0.047\ {\rm eV}\quad(400\ {\rm K}),$$

$$0.0862\ln2+0.054\approx0.114\ {\rm eV}\quad(1000\ {\rm K}).$$

The height to be overcome is 0.1 eV. State $-1$ remains hidden at 400 K but appears at 1000 K, in an interval about 0.03 eV wide around 5.2 eV. Its largest fraction is then 37%, just above the one third at which three equal populations meet. Spin alone would need about 1670 K. The softening is an assumption, and stiffening would act in the opposite direction. The example shows that a height of 0.1 eV does not settle the matter at annealing temperatures.

## Limits of the model in a real oxide

The parameters lie in the rough regime of an oxygen vacancy in HfO$_2$, with a gap near 6 eV and a static dielectric constant near 20. The energies themselves are chosen, so the calculated levels should not be read as properties of that material. Real gate stacks break the assumption of one uniform Fermi level relative to the bands. A field of 1 MV/cm across 2 nm gives a potential drop of 0.20 V, so the local position of a common Fermi level varies by 0.20 eV through the film. Defects within that distance of a level can be on different sides of it at different depths. Under bias or charge injection, equilibrium itself may fail. Occupation then depends on capture rates and barriers, which the envelope does not contain.

## Failure modes in the input

- **A missing charge looks like a hidden one.** If $+1$ was never calculated, the scheme still returns $(+2/0)$. Negative $U$ may be claimed only for states that were supplied and removed, and removal alone does not prove it: $+2$ in the four-state example is removed with $U_{+2}=0.6$ eV, so (6) must be evaluated.
- **A missed relaxation can hide a state.** With the other energies fixed, a configuration of $-1$ more than 0.1 eV lower would make that state stable.
- **An electron may occupy the band instead of the defect.** If it sits at the conduction-band minimum, $e_{q-1}=e_q+E_g$, and (1) gives a level at $E_g$. In exact arithmetic the strict inequality in the clipping rejects it. This is a tie, however, so floating-point rounding can place the level just below $E_g$ and keep the state unless a tolerance is used. A finite-cell error can also push it into the gap. The localization of the added electron must be examined separately.

The numerical output below lists the values used here.

## Computed values

```
Random exact cases: 500
Hidden states with positive local U: 62
Model e_q, charge +2: 0.0 eV
Model e_q, charge +1: 3.9 eV
Model e_q, charge 0: 7.0 eV
Model e_q, charge -1: 12.3 eV
Model e_q, charge -2: 17.4 eV
Model gap: 6.0 eV
Trace (+2/+1): 3.90 eV, accept
Trace (+1/0): 3.10 eV, remove +1
Trace (+2/0): 3.50 eV, accept
Trace (0/-1): 5.30 eV, accept
Trace (-1/-2): 5.10 eV, remove -1
Trace (0/-2): 5.20 eV, accept
Stable charges in gap: +2, 0, -2
Transition levels: 3.500, 5.200 eV
Envelope energy at 3.50 eV: 7.00 eV
Envelope energy at 5.20 eV: 7.00 eV
Local U, charge +1: -0.80 eV
Local U, charge 0: 2.20 eV
Local U, charge -1: -0.20 eV
Hidden height, charge +1: 0.40 eV
Hidden height, charge -1: 0.10 eV
Charges in 4.0 eV window: +2, 0
Cascade e_q for +3 to 0: 0.000, 2.000, 4.600, 5.400 eV
Cascade local U for +2, +1: 0.600, -1.800 eV
Single-screen charges: +3, +2, 0
Single-screen levels: 2.000, 1.700 eV
Correct cascade charges: +3, 0
Correct cascade level: 1.800 eV
Cascade crossing evaluations: 5
kT at 400 K: 0.0345 eV
Peak fraction +1, 400 K, spin only: 9.12e-06
Peak fraction -1, 400 K, spin only: 0.0521
Vibrational lowering at 400 K: 0.0234 eV
Free-energy charges at 400 K: +2, 0, -2
kT at 1000 K: 0.0862 eV
Peak fraction +1, 1000 K, spin only: 0.00955
Peak fraction -1, 1000 K, spin only: 0.239
Vibrational lowering at 1000 K: 0.0539 eV
Free-energy charges at 1000 K: +2, 0, -1, -2
Free-energy levels at 1000 K: 3.500, 5.186, 5.214 eV
Peak -1 fraction at 1000 K, spin and modes: 0.369
Spin-only exposure temperature for -1: 1674 K
Cubic Madelung constant: 2.8373
Image energy for unit charge: 0.102 eV
Levels without image correction: 3.704, 4.996 eV
Local U of -1 without correction: -0.404 eV
Potential drop, 2 nm at 1 MV/cm: 0.20 V
```
